# Why a barium titanate Landau fit fails above 443 K: verification in Python

```python
# Result under test: the axial Landau energy of barium titanate
#   G(P,T) = a1 P^2 + a11 P^4 + a111 P^6 - E P
# with a111 = 2.76e9 - 5.52e7 (T - 393 K) is unbounded below for T > 443 K.
# P = 0 stays a local minimum, guarded by a barrier at P_b, and is lost at a
# finite runaway field E_run. An eighth-order term a8 P^8 with any a8 > 0
# bounds G, but P = 0 is the lowest state at E = 0 only if a8 exceeds a
# threshold. SI inside: P in C/m^2, G in J/m^3, E in V/m.
# a1 and a11 are rounded, rough companions of the sextic fit.
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

TO_UC = 100.0      # C/m^2 to uC/cm^2
TO_MV = 1e-8       # V/m to MV/cm
A1_SLOPE, T0 = 3.3e5, 381.0
A11_SLOPE, A11_REF = 4.7e6, -2.0e8
A111_SLOPE, A111_REF, T_REF = -5.52e7, 2.76e9, 393.0
# Rough typical values used only to size neglected effects
A12, A112 = 3.2e8, 4.5e9
Q11, Q12 = 0.11, -0.045
S11, S12 = 8.3e-12, -2.7e-12
HEAT_CAPACITY = 3.0e6
FILM_BREAKDOWN = 1.0e8


def coefficients(T):
    return (A1_SLOPE * (T - T0),
            A11_REF + A11_SLOPE * (T - T_REF),
            A111_REF + A111_SLOPE * (T - T_REF))


def energy(P, T, extra_quartic=0.0, a8=0.0):
    a1, a11, a111 = coefficients(T)
    return a1*P**2 + (a11 + extra_quartic)*P**4 + a111*P**6 + a8*P**8


def slope(P, T, sextic=None):
    a1, a11, a111 = coefficients(T)
    if sextic is not None:
        a111 = sextic
    return 2*a1*P + 4*a11*P**3 + 6*a111*P**5


def barrier_polarization(T, extra=0.0):
    a1, a11, a111 = coefficients(T)
    q, b = a11 + extra, -a111
    return np.sqrt((q + np.sqrt(q*q + 3*a1*b)) / (3*b))


def runaway(T, extra=0.0):
    a1, a11, a111 = coefficients(T)
    q, b = a11 + extra, -a111
    P = np.sqrt((6*q + np.sqrt(36*q*q + 60*a1*b)) / (30*b))
    return P, 2*a1*P + 4*q*P**3 - 6*b*P**5


# Boundedness, from the lowest energy found in ever larger intervals
wide = np.concatenate(([0.0], np.logspace(-4, 2, 300001)))
for T in (380.0, 400.0, 442.0, 443.0):
    G = energy(wide, T)
    assert G[wide <= 10.0].min() == G.min()
G444 = energy(wide, 444.0)
low10, low100 = G444[wide <= 10.0].min(), G444.min()
growth_power = np.log10(low100 / low10)
assert low10 < 0 and abs(growth_power - 6) < 0.02
T_sextic = brentq(lambda T: coefficients(T)[2], 400, 500)
T_quartic = brentq(lambda T: coefficients(T)[1], 400, 500)
assert abs(T_sextic - 443) < 1e-8

# First-order transition and end of the polar minimum
T_c = brentq(lambda T: coefficients(T)[1]**2
             - 4*coefficients(T)[0]*coefficients(T)[2], 382, 393)
T_end = brentq(lambda T: coefficients(T)[1]**2
               - 3*coefficients(T)[0]*coefficients(T)[2], T_c, 400)
P_c = np.sqrt(-coefficients(T_c)[1] / (2*coefficients(T_c)[2]))
fine = np.linspace(0, 0.5, 50001)
polar = fine > 0.05
assert energy(fine[polar], T_c - 0.1).min() < 0
assert energy(fine[polar], T_c + 0.1).min() > 0
assert abs(fine[polar][np.argmin(energy(fine[polar], T_c))] - P_c) < 3e-5
assert np.gradient(energy(fine, T_end - 0.2), fine)[5:-5].min() < 0
assert np.gradient(energy(fine, T_end + 0.2), fine)[5:-5].min() > 0

# Film clamped in its plane at zero misfit: elastic energy from compliances
compliance = np.array([[S11, S12], [S12, S11]])


def elastic_energy(Px, Pz):
    strain = np.array([Q11*Px**2 + Q12*Pz**2, Q12*Px**2 + Q12*Pz**2])
    return 0.5 * strain @ np.linalg.solve(compliance, strain)


clamp_quartic = Q12**2 / (S11 + S12)
assert abs(elastic_energy(0, 0.3) / 0.3**4 / clamp_quartic - 1) < 1e-10


def two_component_energy(Px, Pz, T, clamped):
    a1, a11, a111 = coefficients(T)
    G = (a1*(Px**2 + Pz**2) + a11*(Px**4 + Pz**4) + A12*Px**2*Pz**2
         + a111*(Px**6 + Pz**6) + A112*(Px**4*Pz**2 + Px**2*Pz**4))
    return G + (elastic_energy(Px, Pz) if clamped else 0.0)


# Barrier and runaway field against grid searches on the energy itself
temperatures = (444.0, 453.0, 473.0, 493.0)
search = np.linspace(0, 4, 400001)
table, transverse = [], {False: [], True: []}
for T in temperatures:
    for clamped in (False, True):
        extra = clamp_quartic if clamped else 0.0
        P_b = barrier_polarization(T, extra)
        P_s, E_run = runaway(T, extra)
        G = energy(search, T, extra)
        field = np.gradient(G, search)
        assert abs(search[np.argmax(G)] - P_b) < 3e-5
        assert abs(field.max() / E_run - 1) < 1e-6
        a1, a11, a111 = coefficients(T)
        for factor, expected in ((0.99, 2), (1.01, 0)):
            roots = np.roots([6*a111, 0, 4*(a11 + extra), 0, 2*a1,
                              -factor*E_run])
            positive = [r for r in roots
                        if abs(r.imag) < 1e-7 and r.real > 0]
            assert len(positive) == expected
        h = 1e-4
        for Pz in np.linspace(0, P_s, 101):
            stiffness = 2*(two_component_energy(h, Pz, T, clamped)
                           - two_component_energy(0, Pz, T, clamped))/h**2
            transverse[clamped].append(stiffness / (2*a1))
        table.append((T, clamped, P_b, P_s, E_run))
assert min(transverse[False]) > 0 and min(transverse[True]) > 0

# Overdamped motion at one temperature; time unit 1/(2 * mobility * a1)
T_ex = 453.0
a1_ex, a11_ex, a111_ex = coefficients(T_ex)
P_b = barrier_polarization(T_ex)
P_s, E_run = runaway(T_ex)
G_b = energy(P_b, T_ex)


def escaped(t, y):
    return y[0] - 10.0


escaped.terminal = True


def relax(start, E, duration):
    return solve_ivp(lambda t, y: (E - slope(y, T_ex)) / (2*a1_ex),
                     (0, duration), [start], events=escaped,
                     rtol=1e-9, atol=1e-11)


inside = relax(0.95*P_b, 0.0, 30.0)
outside = relax(1.05*P_b, 0.0, 30.0)
assert inside.status == 0 and abs(inside.y[0, -1]) < 1e-6
assert outside.status == 1
escape_time = outside.t_events[0][0]
divergence_time = quad(lambda P: -2*a1_ex / slope(P, T_ex),
                       1.05*P_b, np.inf, limit=200)[0]
assert abs(escape_time / divergence_time - 1) < 1e-4
held = relax(0.0, 0.98*E_run, 300.0)
lost = relax(0.0, 1.02*E_run, 300.0)
assert held.status == 0 and held.y[0, -1] < P_s
assert lost.status == 1

# What a small field can and cannot tell about the sextic coefficient
frozen = A111_REF


def responses(E):
    extrapolated = brentq(lambda P: slope(P, T_ex) - E, 0, P_s, xtol=1e-15)
    held_fixed = brentq(lambda P: slope(P, T_ex, frozen) - E, 0, 2,
                        xtol=1e-15)
    return extrapolated, held_fixed


E_small, E_large = 1e6, 0.95*E_run
small_ext, small_frozen = responses(E_small)
large_ext, large_frozen = responses(E_large)
small_difference = abs(small_ext/small_frozen - 1)
large_difference = abs(large_ext/large_frozen - 1)
assert small_difference < 1e-3 and large_difference > 0.1


# Eighth-order thresholds
def cubic_maximum(B, C, D):
    u = (-C + np.sqrt(C*C + 3*B*D)) / (3*D)
    return B*u - C*u*u - D*u**3


def eighth_thresholds(T):
    a1, a11, a111 = coefficients(T)
    return (cubic_maximum(-a111, a11, a1),
            cubic_maximum(-30*a111, 12*a11, 2*a1) / 56)


grid = np.linspace(0, 1.5, 15001)
eighth = []
for T in (453.0, 493.0, 593.0):
    a8_ground, a8_single = eighth_thresholds(T)
    assert energy(grid, T, a8=0.99*a8_ground).min() < 0
    assert energy(grid, T, a8=1.01*a8_ground).min() >= 0
    for factor, sign in ((0.99, -1), (1.01, 1)):
        G = energy(grid, T, a8=factor*a8_single)
        curvature = np.gradient(np.gradient(G, grid), grid)[5:-5]
        assert sign * curvature.min() > 0
    share = a8_single * P_c**2 / coefficients(T_c)[2]
    eighth.append((T, a8_ground, a8_single, share))
assert eighth[0][1] < eighth[1][1] < eighth[2][1]
a8_fixed = 1.05 * eighth[1][1]
assert energy(grid, 493.0, a8=a8_fixed).min() >= 0
G_hot = energy(grid, 593.0, a8=a8_fixed)
P_spurious = grid[np.argmin(G_hot)]
assert G_hot.min() < 0 and 0 < P_spurious < grid[-1]

# Adiabatic heating and thermal energy
entropy_change = -(energy(P_s, T_ex + 0.5) - energy(P_s, T_ex - 0.5))
heating = -T_ex * entropy_change / HEAT_CAPACITY
E_run_heated = runaway(T_ex + heating)[1]
thermal_volume = boltzmann * T_ex / G_b * 1e27

print("INPUTS (SI; a1, a11 rounded and rough)")
print(f"a1 = {A1_SLOPE:.2e} (T - {T0:.0f} K) J m/C^2")
print(f"a11 = {A11_REF:.2e} + {A11_SLOPE:.2e} (T - {T_REF:.0f} K) J m^5/C^4")
print(f"a111 = {A111_REF:.2e} + ({A111_SLOPE:.2e})(T - {T_REF:.0f} K) J m^9/C^6")
print(f"rough Q11, Q12 = {Q11}, {Q12} m^4/C^2")
print(f"rough s11, s12 = {S11:.1e}, {S12:.1e} 1/Pa")
print(f"rough a12 = {A12:.1e} J m^5/C^4, a112 = {A112:.1e} J m^9/C^6")
print(f"rough heat capacity = {HEAT_CAPACITY:.1e} J/(m^3 K)")
print(f"rough film breakdown = {FILM_BREAKDOWN*TO_MV:.1f} MV/cm")
print("TEMPERATURES OF THE FIT")
print(f"a1 = 0 at {T0:.1f} K; a11 = 0 at {T_quartic:.1f} K")
print(f"a111 = 0 at {T_sextic:.1f} K")
print(f"first-order transition = {T_c:.2f} K, Ps = {P_c*TO_UC:.1f} uC/cm2")
print(f"polar minimum ends at {T_end:.2f} K")
print(f"a11 at 443 K = {coefficients(443.0)[1]:.2e} J m^5/C^4")
print(f"444 K: lowest G for P <= 10 C/m2 = {low10:.2e} J/m3")
print(f"444 K: lowest G for P <= 100 C/m2 = {low100:.2e} J/m3")
print(f"growth power between these = {growth_power:.3f}")
print("BARRIER P_b, LIMIT P_s (uC/cm2), RUNAWAY FIELD (MV/cm)")
for T, clamped, Pb, Ps, Er in table:
    name = "clamped" if clamped else "free"
    print(f"{T:.0f} K {name}: P_b {Pb*TO_UC:.1f}, P_s {Ps*TO_UC:.1f}, "
          f"E_run {Er*TO_MV:.3f}")
print("DETAILS AT 453 K, STRESS-FREE")
print(f"a1 = {a1_ex:.3e} J m/C^2, a11 = {a11_ex:.3e} J m^5/C^4")
print(f"a111 = {a111_ex:.3e} J m^9/C^6")
print(f"barrier = {G_b:.3e} J/m3 = {G_b*1e-27/charge*1e3:.1f} meV/nm3")
print(f"start 0.95 P_b: final P = {abs(inside.y[0,-1])*TO_UC:.1e} uC/cm2")
print(f"start 1.05 P_b: divergence time = {divergence_time:.3f} relaxation times")
print(f"small field = {E_small*TO_MV:.3f} MV/cm, P = {small_ext*TO_UC:.3f} uC/cm2")
print(f"relative change if a111 frozen = {small_difference:.1e}")
print(f"large field = {E_large*TO_MV:.3f} MV/cm")
print(f"P extrapolated = {large_ext*TO_UC:.1f}, frozen = {large_frozen*TO_UC:.1f} uC/cm2")
print("EIGHTH-ORDER THRESHOLDS (J m^13/C^8)")
for T, ground, single, share in eighth:
    print(f"{T:.0f} K: P=0 lowest {ground:.2e}, single-valued {single:.2e}")
    print(f"   latter / sextic energy at transition = {100*share:.1f} %")
print(f"a8 = {a8_fixed:.2e} passes at 493 K; at 593 K it gives")
print(f"   a false polar state at {P_spurious*TO_UC:.1f} uC/cm2, G = {G_hot.min():.2e} J/m3")
print("NEGLECTED EFFECTS")
print(f"clamping adds {clamp_quartic:.2e} J m^5/C^4 to a11")
print(f"least transverse stiffness / 2a1: free {min(transverse[False]):.2f}, "
      f"clamped {min(transverse[True]):.2f}")
print(f"453 K: heating at P_s = {heating:.1f} K, E_run then {E_run_heated*TO_MV:.3f} MV/cm")
print(f"453 K: volume with barrier kT = {thermal_volume:.2f} nm3")
for T, clamped, Pb, Ps, Er in table:
    if clamped:
        print(f"{T:.0f} K clamped: E_run / breakdown = {Er/FILM_BREAKDOWN:.2f}")
print("success")
```

Printed output:

```
INPUTS (SI; a1, a11 rounded and rough)
a1 = 3.30e+05 (T - 381 K) J m/C^2
a11 = -2.00e+08 + 4.70e+06 (T - 393 K) J m^5/C^4
a111 = 2.76e+09 + (-5.52e+07)(T - 393 K) J m^9/C^6
rough Q11, Q12 = 0.11, -0.045 m^4/C^2
rough s11, s12 = 8.3e-12, -2.7e-12 1/Pa
rough a12 = 3.2e+08 J m^5/C^4, a112 = 4.5e+09 J m^9/C^6
rough heat capacity = 3.0e+06 J/(m^3 K)
rough film breakdown = 1.0 MV/cm
TEMPERATURES OF THE FIT
a1 = 0 at 381.0 K; a11 = 0 at 435.6 K
a111 = 0 at 443.0 K
first-order transition = 392.21 K, Ps = 19.1 uC/cm2
polar minimum ends at 394.89 K
a11 at 443 K = 3.50e+07 J m^5/C^4
444 K: lowest G for P <= 10 C/m2 = -5.48e+13 J/m3
444 K: lowest G for P <= 100 C/m2 = -5.52e+19 J/m3
growth power between these = 6.003
BARRIER P_b, LIMIT P_s (uC/cm2), RUNAWAY FIELD (MV/cm)
444 K free: P_b 81.7, P_s 59.8, E_run 0.335
444 K clamped: P_b 220.7, P_s 170.8, E_run 32.551
453 K free: P_b 42.3, P_s 30.2, E_run 0.151
453 K clamped: P_b 74.9, P_s 57.5, E_run 1.565
473 K free: P_b 34.8, P_s 24.9, E_run 0.165
473 K clamped: P_b 49.2, P_s 37.2, E_run 0.625
493 K free: P_b 32.7, P_s 23.5, E_run 0.195
493 K clamped: P_b 42.2, P_s 31.7, E_run 0.509
DETAILS AT 453 K, STRESS-FREE
a1 = 2.376e+07 J m/C^2, a11 = 8.200e+07 J m^5/C^4
a111 = -5.520e+08 J m^9/C^6
barrier = 3.714e+06 J/m3 = 23.2 meV/nm3
start 0.95 P_b: final P = 3.5e-11 uC/cm2
start 1.05 P_b: divergence time = 0.249 relaxation times
small field = 0.010 MV/cm, P = 2.098 uC/cm2
relative change if a111 frozen = 8.0e-05
large field = 0.143 MV/cm
P extrapolated = 26.3, frozen = 18.4 uC/cm2
EIGHTH-ORDER THRESHOLDS (J m^13/C^8)
453 K: P=0 lowest 5.90e+08, single-valued 9.59e+08
   latter / sextic energy at transition = 1.2 %
493 K: P=0 lowest 4.86e+09, single-valued 7.69e+09
   latter / sextic energy at transition = 10.0 %
593 K: P=0 lowest 1.70e+10, single-valued 2.63e+10
   latter / sextic energy at transition = 34.1 %
a8 = 5.10e+09 passes at 493 K; at 593 K it gives
   a false polar state at 107.3 uC/cm2, G = -2.61e+09 J/m3
NEGLECTED EFFECTS
clamping adds 3.62e+08 J m^5/C^4 to a11
least transverse stiffness / 2a1: free 1.00, clamped 0.89
453 K: heating at P_s = 4.1 K, E_run then 0.149 MV/cm
453 K: volume with barrier kT = 1.68 nm3
444 K clamped: E_run / breakdown = 32.55
453 K clamped: E_run / breakdown = 1.56
473 K clamped: E_run / breakdown = 0.63
493 K clamped: E_run / breakdown = 0.51
success
```
